Twofold and Fourfold Levels in a (001) Silicon Triangular Well

**Problem**

Under the gate of a silicon transistor, the field at the (001) surface holds electrons in a narrow well. Model it by a hard wall at z = 0 and a constant field F > 0 in the silicon:

V(z) = eFz for z > 0, V = ∞ for z ≤ 0.

Silicon has six conduction valleys, each with effective mass 0.916 m0 along its long axis and 0.19 m0 across it. Take the valleys as parabolic and unstrained, so that all six share one band edge. The two valleys whose long axis is z form the twofold set, with levels E0, E1, …; the other four form the fourfold set, with lowest level E0'.

(a) Estimate the order of E0' and E1 by scaling. (b) Show from the exact solution that E0' lies slightly below E1 at every field, and find the margin. (c) Evaluate the levels at 1 MV/cm and judge whether the order survives in a more realistic well.

**What distinguishes the valleys**

The long axes lie along x, y or z, so the kinetic energy has no cross terms and the wave function factorizes into a plane wave along the surface times ψ(z). The energy is the in-plane kinetic energy plus E, where

−(ħ²/2m) d²ψ/dz² + eFzψ = Eψ, ψ(0) = 0, ψ → 0 as z → ∞.

Here m is the mass normal to the surface: m_h = 0.916 m0 for the twofold set and m_l = 0.19 m0 for the fourfold set. E is the bottom of a subband, measured from the band edge at the wall.

The order matters for the quantum capacitance, which at zero temperature and in a fixed well is e² times the density of states at the Fermi level. Each subband contributes g m_d/(πħ²), with g the number of valleys and m_d the geometric mean of the two in-plane masses. A twofold subband has g m_d = 2 × 0.19 m0 = 0.38 m0; a fourfold one has 4 × √(0.916 × 0.19) m0 = 1.67 m0. The second subband to fill therefore adds over four times as much density of states if it is E0' as it does if it is E1.

**First estimate by scaling**

Let the n-th state occupy a width L with n half-waves of a sine. Its kinetic energy is ħ²π²n²/(2mL²), and its mean depth is L/2:

E(L) = A n²/L² + BL, A = π²ħ²/2m, B = eF/2.

Setting dE/dL = 0 gives 2An²/L³ = B, so L = (2An²/B)^(1/3). At this width An²/L² = BL/2, and

E = (3/2)BL = (3/2)(2An²)^(1/3) B^(2/3)
  = (3/2)(π²/2)^(1/3) n^(2/3) (ħ²/2m)^(1/3) (eF)^(2/3).

The numerical factor is 2.55 for n = 1 and 4.05 for n = 2. Both levels scale as F^(2/3), so F drops out of their ratio:

E0'/E1 ≈ (m_h/m_l)^(1/3)/2^(2/3) = 1.689/1.587 = 1.06.

The estimate puts E0' above E1, but by only 6%, which is too close for a rough trial function to decide. What it does establish is that the lighter mass raises a level by nearly the same factor as one extra node. The order rests on the exact numerical factors.

**Exact solution**

*Scaled equation.* Define a length l and a number x by

l = [ħ²/(2m eF)]^(1/3), E = eFl x,

and put z = l(s + x), ψ(z) = y(s). Since d²/dz² = l⁻² d²/ds²,

−(ħ²/2ml²) y'' + eFl(s + x)y = eFl x y.

The terms in x cancel. Multiplying by 2ml²/ħ² leaves y'' = (2m eF l³/ħ²) s y, and the bracket equals 1 by the choice of l:

y'' = s y.

Primes on functions are derivatives; the prime on E0' labels the valley set. The wall z = 0 is at s = −x, so the levels follow from the zeros of y(−x), once the solution that decays for large s is known.

*The decaying solution.* Insert y = Σ c_k s^k. Matching powers gives c_2 = 0 and (k + 2)(k + 1)c_(k+2) = c_(k−1), hence two independent solutions:

f = 1 + s³/6 + s⁶/180 + …
g = s + s⁴/12 + s⁷/504 + …

Both grow for s > 0, but one combination does not. The derivative of fg' − f'g is fg'' − f''g = s(fg − fg) = 0, and its value at s = 0 is 1. Therefore

fg' − f'g = 1, (f/g)' = (f'g − fg')/g² = −1/g².

For s > 0 the ratio f/g is positive and falling, so it has a limit r. Integrating from s to infinity gives f/g − r = ∫_s^∞ dt/g², or

y ≡ f − r g = g(s) ∫_s^∞ dt/g(t)² > 0.

This y decays. Because g'' = sg > 0, g' increases, and

∫_s^∞ dt/g² ≤ [1/g'(s)] ∫_s^∞ g' dt/g² = 1/[g(s)g'(s)],

so 0 < y ≤ 1/g'(s) → 0. Any solution that is not a multiple of y contains some g and grows. The same bound controls r: summing the series at s = 6 gives r = 0.7290111, with an error below 7.8 × 10⁻⁹. Up to normalization, y is the Airy function Ai.

*The first two zeros.* Since y(0) = 1 and y > 0 for s > 0, the wall condition requires x > 0. With u(x) = y(−x),

u = (1 − x³/6 + x⁶/180 − …) + r(x − x⁴/12 + x⁷/504 − …), u'' = −x u.

Summing the series gives

u(2.33) = +0.01601, u(2.34) = −0.00374,
u(4.08) = −0.01798, u(4.09) = +0.00464.

There is a zero in each bracket. To show that these are the first two, I need a lower limit on the spacing of zeros.

Let p < q ≤ X be consecutive zeros, with u > 0 between them (otherwise change the sign of u). Let k = √X and v = sin k(x − p), and suppose q − p < π/k, so that v > 0 on (p, q]. Then

(u'v − uv')' = u''v − uv'' = (X − x)uv > 0 inside the interval.

Integrated from p to q, the left side gives u'(q)v(q), because u vanishes at both ends and v at p. But u'(q) < 0 and v(q) > 0, a contradiction. Hence q − p ≥ π/√X.

Zeros of u are simple, since u = u' = 0 at a point would make u vanish everywhere. Between two points where u has the same sign, their number is therefore even.

- Below 2.33: two zeros would be at least π/√2.33 = 2.06 apart, putting the first below 0.28. But u starts at 1 with slope r and, while positive, is concave, so u ≤ 1 + rx and u' ≥ r − x²/2 − rx³/3. This is still 0.68 at x = 0.3, so u has been rising and has no zero there.
- Between 2.34 and 4.08: two extra zeros, together with the one near 2.34, would need two spacings of at least π/√4.08 = 1.56, or 3.1 in all. Only 1.75 is available.
- Each bracket is far narrower than one spacing and holds a single zero.

Refining them gives x_1 = 2.33811 and x_2 = 4.08795.

*Levels and order.* From E = eFl x,

E_n = x_n (ħ²/2m)^(1/3) (eF)^(2/3),

where n = 1, 2 counts the levels within a valley set. Thus E0 and E1 use x_1 and x_2 with m_h, while E0' uses x_1 with m_l. The field cancels from the ratio:

E0'/E1 = (x_1/x_2)(m_h/m_l)^(1/3) = (2.33811/4.08795) × 1.68933 = 0.966.

The refined zeros are not needed to prove the order: the brackets alone give E0'/E1 < (2.34/4.08) × 1.68933 = 0.969 < 1. Also E0'/E0 = (m_h/m_l)^(1/3) = 1.689 > 1. Therefore, for every F > 0 in this model,

E0 < E0' < E1,

with E0' 3.4% below E1.

*When the order would reverse.* E0' < E1 requires

m_h/m_l < (x_2/x_1)³ = 5.34.

Silicon has 4.82. With m_h held at 0.916 m0, the order would reverse if m_l fell below 0.171 m0, a tenth less than its actual value. Direct diagonalization at 1 MV/cm agrees: E0' is below E1 for a mass ratio of 5.2 and above it for 5.5. In the opposite limit, m_l → m_h, E0' falls to E0.

The gap is

E1 − E0' = (ħ²/2m0)^(1/3) (eF)^(2/3) [x_2(m0/m_h)^(1/3) − x_1(m0/m_l)^(1/3)].

The bracket is 4.209 − 4.067 = 0.142, a small difference of large terms. The relative margin is fixed, but the gap in energy grows as F^(2/3).

**Comparison of estimate and exact result**

The scaling law was exact; the numerical factors were not. For n = 1 the estimate gave 2.55 against 2.338, which is 9% too high. It had to be too high, because a sine confined to a box is an admissible trial function for the ground state. For n = 2 it gave 4.05 against 4.088, or 1% too low; no such bound protects the excited state. The two errors push the ratio the same way, from 0.966 to 1.06, and reverse the order. An estimate with 9% error cannot resolve a 3.4% margin.

**Numbers at 1 MV/cm**

Here eF = 0.1 eV/nm and ħ²/2m0 = 0.0381 eV nm². The lengths are l = 0.7465 nm for the heavy mass and 1.2610 nm for the light one, so eFl is 74.65 and 126.10 meV:

E0 = 2.33811 × 74.65 = 174.5 meV
E0' = 2.33811 × 126.10 = 294.8 meV
E1 = 4.08795 × 74.65 = 305.2 meV

The gap is 10.3 meV. Diagonalization on a grid gives gaps of 2.22, 10.31 and 30.14 meV at 0.1, 1 and 5 MV/cm, with the same ratio, 0.9662, each time. The highest field only tests the scaling: an SiO2 layer at the surface would then have to carry about 15 MV/cm, at or beyond its breakdown field.

The two states also lie at nearly the same depth. The energy changes with field as dE/dF = e⟨z⟩, and E ∝ F^(2/3), so ⟨z⟩ = 2E/(3eF): 1.97 nm for E0' and 2.03 nm for E1.

**How far the ideal well can be trusted**

A gap of 10 meV is small beside effects that the model omits. The figures below use rough typical inputs for a channel under a high-k stack with a thin SiO2 interlayer.

*Finite barrier.* Take a flat barrier of 3.1 eV with mass m_ox = 0.5 m0. In it ψ decays as exp(κz) towards negative z, with κ = √[2m_ox(V_b − E)]/ħ ≈ 6.1 nm⁻¹. Continuity of ψ and ψ'/m gives

ψ(0) = δ ψ'(0), δ = m_ox/(mκ).

Extrapolated linearly, ψ vanishes at z = −δ, as if the hard wall had moved back by δ. To leading order this lowers the level by eFδ. For the light mass δ ≈ 0.43 nm and the shift is about 43 meV; for the heavy mass δ ≈ 0.09 nm and the shift is about 9 meV. Full matching gives E0' = 254.9 meV and E1 = 296.3 meV. The gap grows to 41 meV, four times the ideal value, so "slightly below" describes the hard wall and not this barrier. The size depends on the rough oxide mass: m_ox from 0.3 to 0.7 m0 gives gaps from 35 to 46 meV.

*Charge in the silicon.* The field is not constant, because acceptors and the electrons themselves screen it. With 10¹⁸ acceptors per cm³ and 0.95 V of band bending from the depletion charge alone, the surface field of 1 MV/cm corresponds to 3.5 × 10¹² depletion charges and 3.0 × 10¹² electrons per cm². A self-consistent Hartree calculation at 300 K, which omits exchange and correlation, gives

hard wall: E0' = 250.3 meV, E1 = 255.8 meV, gap 5.5 meV;
finite barrier: E0' = 222.0 meV, E1 = 247.9 meV, gap 25.9 meV.

Halving the mesh spacing to 0.02 nm moved these gaps by 0.02 and 0.12 meV; the last digit of the finite-barrier values is not fully converged, and in the fine-mesh limit E0' is 221.9 meV and the gap 26.0 meV. Screening roughly halves the hard-wall gap. The 0.95 V is a rough input: with an unbiased body the depletion bending at this surface field would be nearer 1.1 V, which raises either gap by less than 2 meV. The proof covers only the triangular well, and the order does depend on shape: in a square well with hard walls E ∝ n²/m, so E0'/E1 = (m_h/m_l)/4 = 1.2 and the order is reversed. At this doping and field the order survives with either wall.

*Two further corrections.* To first order in the ideal well, the image potential at the boundary with a thick SiO2 layer widens the gap by 1.8 meV; with 0.5 to 1 nm of SiO2 under a high-k layer of permittivity 22 the widening is 1.5 to 1.8 meV. A rough nonparabolicity of 0.5 eV⁻¹, applied to the fourfold valleys alone, lowers E0' by 8.7 meV, also to first order; higher orders reduce this shift by less than 1 meV. The first-order shift is −αE²/5 for any level of the triangular well, with α the nonparabolicity, so the same value applied to the twofold valleys would lower E1 by 9.3 meV and narrow the gap by about 0.6 meV instead of widening it. The effect on the gap therefore depends on how the nonparabolicity differs between the long axis and the directions across it, which this rough figure does not settle.

*The real device.* The chosen field and doping describe a doped bulk transistor in inversion; an undoped thin body has far less depletion charge and needs its own calculation. At 300 K, kT = 25.9 meV, and a rough mobility of 200 cm²/Vs with the in-plane mass of the twofold valleys, 0.19 m0, implies a collision broadening ħ/τ = ħe/(μm) of about 30 meV. Both exceed the ideal gap. Thermal smearing of a step has a full width at half maximum of about 3.5kT ≈ 90 meV, which also covers the larger gaps found above, so the two subbands would not appear as separate steps in the capacitance. Strain can change the order itself: raising the fourfold band edge by 10.3 meV closes the ideal gap, and by about 26 meV the Hartree gap with the finite barrier, if the well is held fixed. Equal tensile strain along both in-plane axes acts in this direction: it raises the fourfold edge relative to the twofold one, at one percent strain by between 100 and 200 meV, enough to put E0' above E1.

The main computed values are in the numerical output below.

Computed results

```
masses m_h, m_l (m0): 0.916, 0.19; m_h/m_l = 4.8211
hbar^2/2m0 = 0.038100 eV nm^2
limit r of f/g = 0.7290111, error below 7.8e-09
y(-2.33) = +0.01601
y(-2.34) = -0.00374
y(-4.08) = -0.01798
y(-4.09) = +0.00464
zeros x1, x2 = 2.33811, 4.08795
(m_h/m_l)^(1/3) = E0'/E0 = 1.68933
E0'/E1 = 0.96621; upper bound from brackets 0.96888
critical mass ratio = 5.3447
critical m_l at this m_h = 0.1714 m0
grid, 0.1 MV/cm: E0'/E1 = 0.96622, gap = 2.22 meV
grid, 1.0 MV/cm: E0'/E1 = 0.96622, gap = 10.31 meV
grid, 5.0 MV/cm: E0'/E1 = 0.96622, gap = 30.14 meV
EXAMPLE surface field = 1.0 MV/cm, T = 300 K
lengths l: heavy 0.7465, light 1.2610 nm
E0, E0', E1 = 174.53, 294.84, 305.15 meV
ideal gap E1-E0' = 10.31 meV
mean depth: E0' 1.966, E1 2.034 nm
kT = 25.85 meV
rough mobility 200 cm2/Vs: hbar/tau = 30.5 meV
rough barrier 3.1 eV, interlayer mass 0.5 m0
finite barrier: E0' = 254.85, E1 = 296.32 meV
finite-barrier gap = 41.47 meV
permittivities: silicon 11.7, interlayer 3.9
image potential changes gap by +1.81 meV
rough nonparabolicity 0.5 /eV: E0' shift -8.69 meV
interlayer field = 3.00 MV/cm
acceptors = 1.0e+18 cm^-3, bending = 0.95 V
depletion width = 35.05 nm
N_dep, N_inv = 3.505e+12, 2.961e+12 cm^-2
Hartree, hard wall: E0, E0', E1 = 161.69, 250.33, 255.79 meV
  gap E1-E0' = +5.46 meV; fourfold share = 15.6 %
  gap shift, mesh 0.04 to 0.02 nm: +0.017 meV
Hartree, finite wall: E0, E0', E1 = 153.25, 221.98, 247.92 meV
  gap E1-E0' = +25.94 meV; fourfold share = 27.5 %
  gap shift, mesh 0.04 to 0.02 nm: +0.119 meV
```
